\section*{Static Lindhard response of a one-dimensional electron gas, with thermal rounding}

\section{Problem}

Electrons occupy one subband of a long, uniform wire. Their energy along the wire is $\varepsilon(k)=\hbar^2k^2/2m$, each $k$ has degeneracy $g=2$ (spin), and the line density $n$ is fixed. They do not interact, except where screening is introduced below. Define $k_F=\pi n/g$, $E_F=\hbar^2k_F^2/2m=kT_F$ and $v_F=\hbar k_F/m$. In products such as $kT$, $k$ is Boltzmann's constant.

A weak static potential energy $u_q e^{iqz}+\text{c.c.}$ changes the density by $n_qe^{iqz}+\text{c.c.}$, and the response $\Pi(q)$ is defined by $n_q=-\Pi(q)u_q$. The minus sign makes $\Pi$ positive, since electrons leave regions of high potential energy.

\begin{enumerate}
\item Find $\Pi(q)$ at $T=0$ and its behaviour at $q=2k_F$.
\item Show what a finite temperature does to this behaviour. Find the height and width of the feature when $kT\ll E_F$, and decide whether it survives at high temperature.
\item Evaluate the result for a GaAs-like wire at 4.2, 77 and 300 K, and find, in the random-phase approximation, how strongly the electrons screen the part of a charged impurity's potential that scatters them backwards.
\end{enumerate}

Elastic backscattering at the Fermi level takes $k_F$ to $-k_F$ and so transfers $2k_F$. This is why that wave vector matters for transport.

\section{Estimate by scaling}

A potential of wave vector $q=2k_F$ mixes a filled state at $k=-k_F+\kappa$ with the empty state at $k_F+\kappa$. The energy difference is
\begin{equation}
\frac{\hbar^2}{2m}\left[(k_F+\kappa)^2-(-k_F+\kappa)^2\right]=2\hbar v_F\kappa .
\end{equation}
In first-order perturbation theory each pair contributes the inverse of this difference. Mixing in the opposite direction doubles the sum, so
\begin{equation}
\Pi\approx 2\,\frac{g}{2\pi}\int_{\kappa_{\min}}^{2k_F}\frac{d\kappa}{2\hbar v_F\kappa}
=\frac{g}{2\pi\hbar v_F}\ln\frac{2k_F}{\kappa_{\min}} .
\end{equation}
With a sharp Fermi edge $\kappa_{\min}=0$ and the integral diverges. Temperature blurs the edge over an energy $kT$, hence over $\kappa_{\min}\approx kT/\hbar v_F$. Let $t=kT/E_F$. Since $E_F=\hbar v_Fk_F/2$, $\kappa_{\min}=k_Ft/2$. In units of the Fermi-level density of states $D_F=g/(\pi\hbar v_F)$, the estimate is
\begin{equation}
\frac{\Pi(2k_F)}{D_F}\approx\frac12\ln\frac4t .
\label{eq:estimate}
\end{equation}
The feature should have a width in $q$ of order $kT/\hbar v_F$. The logarithm should be reliable; the number 4 rests on a guessed cutoff.

\section{Exact solution}

\subsection{The response as an integral}

At fixed chemical potential the equilibrium density matrix is the Fermi function of the full Hamiltonian, so the two commute. To first order in $u_q$, the element of this condition between $k+q$ and $k$ reads
\begin{equation}
[\varepsilon(k+q)-\varepsilon(k)]\,\rho_{k+q,k}+u_q[f(k)-f(k+q)]=0 .
\end{equation}
Solving for $\rho_{k+q,k}$ and summing over $k$ gives
\begin{equation}
\Pi(q)=g\int\frac{dk}{2\pi}\,\frac{f(k)-f(k+q)}{\varepsilon(k+q)-\varepsilon(k)} .
\end{equation}
For $q\neq0$ the potential does not change the mean density to first order, so fixing $n$ or the chemical potential gives the same response.

Now measure wave vectors in $k_F$, energies and the chemical potential $\mu$ in $E_F$, and put $x=q/2k_F$. The prefactor becomes $gk_F/(2\pi E_F)=gm/(\pi\hbar^2k_F)=D_F$. Write $\Pi=D_FF(x,t)$ and shift the variable by $k=p-x$. Then $k+q$ becomes $p+x$, and the denominator is $(p+x)^2-(p-x)^2=4px$. Because $f$ is even, the integrand is even in $p$, and twice the half-line integral gives
\begin{equation}
F=\int_0^\infty dp\,\frac{f(p-x)-f(p+x)}{2xp} .
\label{eq:F}
\end{equation}

\subsection{Zero temperature}

Here $f(k)=1$ for $|k|<1$ and zero otherwise. For $p>0$ the numerator equals 1 when $|p-x|<1$ and $p+x>1$, that is, for $|1-x|<p<1+x$. Elsewhere it vanishes. Therefore
\begin{equation}
F_0(x)=\frac1{2x}\int_{|1-x|}^{1+x}\frac{dp}{p}=\frac1{2x}\ln\left|\frac{1+x}{1-x}\right| ,
\label{eq:F0}
\end{equation}
or, in ordinary units,
\begin{equation}
\Pi(q)=\frac{gm}{\pi\hbar^2q}\ln\left|\frac{q+2k_F}{q-2k_F}\right| .
\end{equation}
For $x\to0$, $F_0\to1$, so $\Pi$ is the density of states. For $x\gg1$, $F_0\to1/x^2$. Near $x=1$, $F_0\approx\frac12\ln(2/|x-1|)$, because the window then reaches the pole at $p=0$. On a finite ring the spacing of $k$ supplies the cutoff. An explicit sum at $q=2k_F$ grows by 1.1513 when the ring is made ten times longer, which is $\frac12\ln10$.

\subsection{Finite temperature removes the singularity}

Let $\varphi(E)=1/(e^{(E-\mu)/t}+1)$, so that $f(k)=\varphi(k^2)$. A Fermi function is a weighted sum of sharp steps:
\begin{equation}
f(k)=\int_0^\infty dE\,[-\varphi'(E)]\,\theta(E-k^2) .
\end{equation}
Equation (\ref{eq:F}) is linear in $f$. A step that ends at $|k|=\sqrt E$ gives the window $|\sqrt E-x|<p<\sqrt E+x$, hence
\begin{equation}
2xF=\int_0^\infty dE\,[-\varphi'(E)]\ln\left|\frac{\sqrt E+x}{\sqrt E-x}\right| .
\label{eq:average}
\end{equation}
Put $E=k^2$, so that $\varphi'(E)\,dE=f'(k)\,dk$. The logarithm is $\ln|k+x|-\ln|k-x|$. Since $f'$ is odd, replacing $k$ by $-k$ in the second term turns it into the negative-$k$ part of the first:
\begin{equation}
2xF=\int_{-\infty}^{\infty}dk\,[-f'(k)]\ln|k+x|
=\int_{-\infty}^{\infty}dv\,[-f'(v-x)]\ln|v| .
\end{equation}
The logarithm is integrable at $v=0$. In the last form every derivative with respect to $x$ acts on $f'$, which for $t>0$ is smooth and falls off faster than any power. So $\Pi$ is finite and has derivatives of every order at all $q>0$, including $q=2k_F$. This holds at any $T>0$, not merely at low temperature.

\subsection{Shape of the rounded peak}

Take $t\ll1$ and separate the smooth and singular parts of the logarithm:
\begin{equation}
\ln\left|\frac{\sqrt E+x}{\sqrt E-x}\right|=\ln(\sqrt E+x)^2-\ln|E-x^2| .
\end{equation}
Put $E=\mu+tu$. The weight becomes $w(u)=1/[4\cosh^2(u/2)]$, with $\langle u\rangle=0$ and $\langle u^2\rangle=\pi^2/3$. Extending $u$ to $-\infty$ costs terms of order $e^{-\mu/t}$. The smooth part is its value at $E=\mu$ plus $O(t^2)$. With $y=(x^2-\mu)/t$, the singular part averages to $\ln t+L(y)$, where
\begin{equation}
L(y)=\int_{-\infty}^{\infty}du\,w(u)\ln|u-y| .
\end{equation}
Thus
\begin{equation}
2xF=\ln\frac{(x+\sqrt\mu)^2}{t}-L(y)+O(t^2) .
\label{eq:rounded}
\end{equation}

To evaluate $L$, consider $G(z)=\int du\,w(u)\ln(z-u)$ for $\operatorname{Im}z>0$. As $z\to y+i0$, its real part is $L(y)$. The logarithm has phase $\pi$ where $u>y$, so
\begin{equation}
\operatorname{Im}G=\pi\int_y^\infty w\,du=\frac{\pi}{e^y+1}=\frac\pi2-\frac\pi2\tanh\frac y2 .
\end{equation}
Compare this with
\begin{equation}
C(z)=\ln2\pi+\frac{i\pi}2+\psi\left(\frac12-\frac{iz}{2\pi}\right),
\end{equation}
where $\psi$ is the digamma function. Its poles lie in the lower half plane. The reflection rule $\psi(1-s)-\psi(s)=\pi\cot\pi s$ at $s=\frac12+iy/2\pi$ gives $\operatorname{Im}\psi(s)=\frac\pi2\tanh(y/2)$. The argument in $C(y)$ is the complex conjugate of $s$, so $\operatorname{Im}C=\operatorname{Im}G$ on the real axis. At large $|z|$ both functions approach $\ln z$. Their difference is analytic in the upper half plane, real on the axis and zero at infinity. Reflected into the lower half plane it becomes a bounded entire function, hence a constant, which is zero. Taking real parts,
\begin{equation}
L(y)=\ln2\pi+\operatorname{Re}\psi\left(\frac12+\frac{iy}{2\pi}\right) .
\label{eq:L}
\end{equation}
For $|y|\gg1$ this tends to $\ln|y|$, and (\ref{eq:rounded}) returns to the zero-temperature curve. For small $y$, the values $\psi(\frac12)=-\gamma-2\ln2$ and $\psi''(\frac12)=-14\zeta(3)$, with $\gamma$ Euler's constant, give
\begin{equation}
L(y)=\ln\frac\pi2-\gamma+\frac{7\zeta(3)}{4\pi^2}y^2+\dots
\end{equation}
The logarithmic spike has become a parabolic top. Near $x=1$, $y\approx2(x-1)/t$, so $|y|=1$ corresponds to
\begin{equation}
\delta q=k_Ft=\frac{2kT}{\hbar v_F} .
\end{equation}

\subsection{Height at fixed density}

At $x^2=\mu$ the variable $y$ is zero. Put $E=\mu(1+s)$ in the smooth part:
\begin{equation}
\ln(\sqrt E+\sqrt\mu)^2=\ln4\mu+\frac s2-\frac{3s^2}{16}+\dots
\end{equation}
Since $\langle s^2\rangle=\pi^2t^2/3\mu^2$,
\begin{equation}
2\sqrt\mu\,F=\ln\frac{8e^\gamma\mu}{\pi t}-\frac{\pi^2}{16}\frac{t^2}{\mu^2}+O(t^4) .
\end{equation}
Fixed density requires $\int_0^\infty f\,dk=1$, which by the same sum over steps is $\langle\sqrt E\rangle=1$. Expanding, $\sqrt\mu\,(1-\pi^2t^2/24\mu^2)=1$, so $\mu=1+\pi^2t^2/12+O(t^4)$. At $x=1$ this shift makes $y=O(t)$, which changes $L$ by $O(t^2)$. Hence
\begin{equation}
\frac{\Pi(2k_F)}{D_F}=\frac12\ln\left(\frac{8e^\gamma}{\pi}\frac{T_F}{T}\right)+O(t^2),\qquad \frac{8e^\gamma}{\pi}=4.54 .
\label{eq:height}
\end{equation}

The maximum lies slightly below $2k_F$ because of the factor $1/x$ in $F$. Let $N=2xF$ and let $B$ be its value near $x=1$. The condition $F'=0$ is $N'=N/x\approx B$. The smooth logarithm contributes 1 to $N'$, and the parabola contributes $-4cy/t$ with $c=7\zeta(3)/4\pi^2=0.213$. Therefore $y\approx-(B-1)t/4c$.

\subsection{Loss of the maximum at high temperature}

Expand the numerator of (\ref{eq:F}) for small $x$:
\begin{equation}
F=-\int_0^\infty\frac{f'(p)}p\,dp-\frac{x^2}6\int_0^\infty\frac{f'''(p)}p\,dp+O(x^4) .
\end{equation}
With $f=\varphi(p^2)$, $f'/p=2\varphi'$ and $f'''/p=12\varphi''+8p^2\varphi'''$. Since $d\varphi''/dp=2p\varphi'''$, integration by parts gives $\int p^2\varphi'''dp=-\frac12\int\varphi''dp$. The second integral is therefore $8\int\varphi''dp$. Each derivative with respect to $E$ is minus a derivative with respect to $\mu$, so
\begin{equation}
F=D-\frac{2x^2}3\frac{\partial D}{\partial\mu}+O(x^4),\qquad
D=2\frac{\partial}{\partial\mu}\int_0^\infty f\,dk .
\end{equation}
At low temperature $D\approx\mu^{-1/2}$ falls with $\mu$, and $F$ rises from $q=0$ towards its peak. In the dilute limit $f\propto e^{\mu/t}$, so $D$ grows with $\mu$ and $F$ starts downwards. At fixed density the sign changes at $T=1.10\,T_F$. Numerically, a maximum at finite $q$ is present 5\% below this temperature; 5\% above it, $F$ falls throughout the range examined, $0.02\le x<2$.

\section{Comparison of estimate and solution}

The estimate (\ref{eq:estimate}) has the correct logarithm and prefactor. The thermal average replaces its 4 by 4.54, which adds $\frac12\ln(4.54/4)=0.06$ to $F$ at low temperature. The width has the expected scaling, with a factor of 2. At $q=2k_F$, for the wire described below with $T_F=162.8$ K:

\begin{center}
\begin{tabular}{cccc}
$T/T_F$ & estimate (\ref{eq:estimate}) & law (\ref{eq:height}) & full $F$\\
0.0258 & 2.52 & 2.585 & 2.585\\
0.473 & 1.07 & 1.13 & 1.105\\
1.84 & 0.39 & 0.45 & 0.522
\end{tabular}
\end{center}

The low-temperature law is 2\% too high in the second row and 14\% too low in the third, where its condition $t\ll1$ fails. For $t\gg1$ both logarithms become negative, while the true response stays positive. In that limit $\partial f/\partial\mu=f/t$, and $F\to2/t$ at small $q$, which is the classical result $\Pi=n/kT$.

\section{A GaAs-like wire}

Take $m=0.067\,m_e$, dielectric constant $\kappa=12.9$ and $n=10^6$ cm$^{-1}=0.1$ nm$^{-1}$. Then $k_F=\pi(0.1)/2=0.157$ nm$^{-1}$, $E_F=14.0$ meV, $\hbar v_F=0.179$ eV nm and $D_F=3.56$ (eV nm)$^{-1}$.

At 4.2 K, $\Pi(2k_F)=3.564\times2.585=9.21$ (eV nm)$^{-1}$. The rounding scale $\delta q$ is 0.0041 nm$^{-1}$, about 1\% of $2k_F$. It describes the top of the peak: at $2k_F\pm\delta q$ the response is only 3 to 5\% below its maximum, and the full width at 90\% of the maximum is 0.0145 nm$^{-1}$. With $B=5.17$, the estimate for the maximum gives $y=-0.13$ and $x=0.9986$, as found numerically. At 77 K only a broad hump remains, with $F=1.123$ at $q=0.87\times2k_F$, against 1.066 at $q=k_F$. At 300 K, above the threshold of 179 K, there is no maximum.

For screening, let each electron have transverse density proportional to $e^{-\rho^2/b^2}$ with $b=5$ nm. The transverse separation of two electrons then has density $e^{-\rho^2/2b^2}/2\pi b^2$, and
\begin{equation}
V(q)=\frac{e^2}{4\pi\epsilon_0\kappa}\int_0^\infty\frac{\rho\,d\rho}{b^2}\,2K_0(q\rho)\,e^{-\rho^2/2b^2} .
\end{equation}
Insert $2K_0(q\rho)=\int_0^\infty(d\tau/\tau)\,e^{-\tau-q^2\rho^2/4\tau}$. The $\rho$ integral gives $\tau/(\tau+s)$ with $s=q^2b^2/2$, and so
\begin{equation}
V(q)=\frac{e^2}{4\pi\epsilon_0\kappa}\int_0^\infty\frac{e^{-\tau}d\tau}{\tau+s}=\frac{e^2}{4\pi\epsilon_0\kappa}\,e^sE_1(s) .
\end{equation}
At $2k_F$, $V=0.0576$ eV nm. In the random-phase approximation the electrons respond to the total potential, $u=u_{\rm ext}-V\Pi u$, so $u=u_{\rm ext}/(1+V\Pi)$. In this approximation the divergence at $T=0$ would remove the $2k_F$ component completely. At 4.2 K the factor is $1+0.0576\times9.21=1.53$, and the squared matrix element falls to $1/1.53^2=0.43$ of its unscreened value. At 77 K the factor is 1.23. The single-subband model gives 1.11 at 300 K. These factors apply at $q=2k_F$ and to a weak potential. In linear response at 4.2 K, a unit charge 20 nm from the wire axis gives a screened potential with a peak of about 0.14 $E_F$, but a point charge on the axis gives about 1.9 $E_F$. The factors therefore suit remote impurities, not one inside the wire; the $2k_F$ component of the charge at 20 nm is, however, only 0.4\% of that of a charge on the axis, so it backscatters very weakly. Thermal electrons backscatter with a range of $q=2k$: at 77 K, for a scattering time independent of energy, about 80\% of the conductivity comes from $k$ between 0.6 and 1.5 $k_F$, where the factor runs from 1.43 down to 1.07.

These parameters are rough typical values for a strongly confined, clean GaAs wire. The assumption that fails most clearly at room temperature is the single subband. Harmonic confinement with this $b$ has a level spacing of 45.5 meV; at fixed total density, upper subbands hold 1.4\% of the electrons at 77 K but 39\% at 300 K, so the 300 K values are only indicative. At 4.2 K a serious omission is exchange. It adds $-\int(dk'/2\pi)\,V(k-k')\,\rho_{k'+q,k'}$ to the potential that scatters an electron from $k$ to $k+q$. At $q=2k_F$ the largest $\rho_{k'+q,k'}$ have $k'$ close to $-k_F$, so an electron at $k=-k_F$ feels $V$ at small wave vectors, where it is much larger than $V(2k_F)$. To first order in $V$, screening changes the backscattering potential by $-0.53$ of its external value, while exchange changes it by $+2.5$, or by $+0.76$ if $V$ in the exchange term is reduced to $V/(1+VD_F)$. In the potential, exchange thus outweighs the screening and can turn it into an enhancement. At the same order it also raises the Fermi velocity, by 0.9 of its value with the bare $V$ and by 0.15 with the reduced one, which lowers the reflection amplitude. Corrections of this size show that first order in $V$ does not fix the net effect. The factors above describe the electrostatic potential in the random-phase approximation and should not be used to predict a backscattering rate. The exchange factors in the numerical output come from a Hubbard-type local field, which uses $V(\sqrt{q^2+k_F^2})$ and misses this effect. Collisions also round the peak. For a mobility of $10^5$ cm$^2$/Vs, $\hbar/2\tau=0.086$ meV, against $kT=0.36$ meV; treated as a Lorentzian spread of the chemical potential, this lowers $\Pi(2k_F)$ by 3.4\%. This takes the single-particle lifetime equal to the transport time $\tau$ found from the mobility. Forward scattering can make the lifetime much shorter; if it were ten times shorter, the same treatment would give a reduction of 23\%. That treatment ignores the correlation between the phases which a smooth potential gives to electrons near $k_F$ and $-k_F$, and this correlation makes the reduction larger. Nonparabolicity raises the mass by about 4.5\%. Gates, image charges and the stronger correlations of interacting electrons in one dimension are left out, and their effect is not estimated here. Finite length matters little for the height if the wire exchanges electrons with a reservoir: on a ring at 4.2 K and fixed chemical potential it changes $\Pi(2k_F)$ by about 0.5\% at 0.8 $\mu$m and by less than 0.01\% at 1.6 $\mu$m. On an isolated ring, where the total number of electrons is fixed but spins can still flip, $\Pi(2k_F)$ is higher by 4 to 6\% near 0.8 $\mu$m, depending on how the last shell is filled, and by about 2.4\% near 1.6 $\mu$m. Fixing the number of each spin as well makes the excess larger. Resolving the rounded top in $q$ takes $2\pi/\text{length}<\delta q$, or more than 1.6 $\mu$m. This exceeds the mean free path of 1.0 $\mu$m found from the mobility, so localization by disorder, which is left out here, may also matter. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
mass 0.067 m_e; dielectric constant 12.9; gap 1.42 eV
line density 1.00e+06 1/cm; radius b 5.0 nm
k_F 0.1571 1/nm; 2k_F 0.3142 1/nm
E_F 14.03 meV; T_F 162.8 K; hbar v_F 0.1786 eV nm
D_F 3.564 1/(eV nm); V(2k_F) 0.0576 eV nm
subband spacing 45.5 meV
ring test, largest error in F 5.4e-08
ring sum at 2k_F, growth for tenfold length 1.1513
curvature of L at y=0: 0.4263
peak-law factor 8 exp(gamma)/pi 4.5355
maximum vanishes at T/T_F 1.1004, here 179.2 K
F = Pi/D_F at T = 0, 4.2, 77, 300 K:
  q/2k_F 0.5: 1.0986  1.0996  1.0656  0.5541
  q/2k_F 0.9: 1.6358  1.6540  1.1225  0.5314
  q/2k_F 1.0: inf  2.5846  1.1049  0.5222
  q/2k_F 1.1: 1.3839  1.3981  1.0581  0.5112
  q/2k_F 1.5: 0.5365  0.5368  0.6419  0.4470
T 4.2 K: T/T_F 0.0258; kT 0.362 meV; mu/E_F 1.0005
  Pi(2k_F) 9.210 1/(eV nm); rounded formula F 2.5848
  maximum at q/2k_F 0.9986, F 2.5858
  width 2kT/(hbar v_F) 0.00405 1/nm
  dielectric factor at 2k_F 1.530
  upper-subband share 0 %
  mobility 100000 cm2/Vs; hbar/(2 tau) 0.086 meV
  exchange multiplies Pi(2k_F) by 1.292
  collision spread lowers Pi(2k_F) by 3.4 %
  mean free path 1034 nm; inverse width 247 nm
T 77.0 K: T/T_F 0.4729; kT 6.635 meV; mu/E_F 1.1515
  Pi(2k_F) 3.937 1/(eV nm); rounded formula F 1.1554
  maximum at q/2k_F 0.8696, F 1.1234
  width 2kT/(hbar v_F) 0.07428 1/nm
  dielectric factor at 2k_F 1.227
  upper-subband share 1.37 %
  mobility 100000 cm2/Vs; hbar/(2 tau) 0.086 meV
  exchange multiplies Pi(2k_F) by 1.107
T 300.0 K: T/T_F 1.8425; kT 25.852 meV; mu/E_F 1.0224
  Pi(2k_F) 1.861 1/(eV nm); rounded formula F 0.4560
  no maximum at finite q
  width 2kT/(hbar v_F) 0.28942 1/nm
  dielectric factor at 2k_F 1.107
  upper-subband share 39.2 %
  mobility 8000 cm2/Vs; hbar/(2 tau) 1.080 meV
  exchange multiplies Pi(2k_F) by 1.048
nonparabolicity 0.61 1/eV; mass rise about 4.5 %
\end{verbatim}
